# Why a crystalline interlayer blocks silicon valleys with large in-plane wavevector

**Question.** Electrons in the six conduction valleys of silicon have the same minimum energy. Why, then, should a thin crystalline insulator between Si(001) and a metal pass electrons from two of these valleys far more readily than from the other four, even if the insulator has a single, isotropic band?

**Answer.** The valleys share an energy, but not an in-plane wavevector. A perfect interlayer preserves that wavevector, and in its own band a large in-plane wavevector costs energy. Less energy is left for motion across the layer, so the wave decays faster.

### What the interface conserves

Let $z$ be the contact normal and $\mathbf K$ the in-plane wavevector at a valley centre. If silicon, insulator and metal share the in-plane periodicity of the silicon surface, the Hamiltonian is unchanged by a surface lattice translation $\mathbf R$. A state can then be chosen to satisfy

$$
\psi(\mathbf r+\mathbf R)=e^{i\mathbf K\cdot\mathbf R}\psi(\mathbf r).
$$

The phase $e^{i\mathbf K\cdot\mathbf R}$ is the same on both sides of the interface. It fixes $\mathbf K$ up to a surface reciprocal vector $\mathbf G$, because $e^{i\mathbf G\cdot\mathbf R}=1$. The wave in the insulator may therefore contain components $\mathbf K+\mathbf G$, and the one with the smallest magnitude decays most slowly.

The silicon valleys lie at about 0.85 of the distance $2\pi/a$ along the cubic axes, where $a$ is the lattice constant. Seen along $z$, the two valleys on the $z$ axis project to $K=0$. The other four project to

$$
K=0.85\,\frac{2\pi}{a}.
$$

For the unreconstructed, or $1\times1$, surface the reciprocal vectors are integer combinations of $(1,1)$ and $(1,-1)$ in units of $2\pi/a$. Subtracting $(1,\pm1)$ from $(0.85,0)$ gives a vector of length $\sqrt{0.15^2+1^2}\approx1.01$, which is longer than 0.85; a search over further vectors finds none shorter. The large wavevector cannot be folded away in this case.

### Why in-plane motion raises the barrier

I use atomic units, $\hbar=m_e=e=1$, in the algebra. The insulator has band edge $E_c$ and mass $m$:

$$
E=E_c+\frac{k_x^2+k_y^2+k_z^2}{2m}.
$$

For an electron of energy $E$ below the edge, define $\delta=E_c-E>0$. Replacing wavevectors by derivatives gives the envelope equation

$$
-\frac{1}{2m}\nabla^2\psi+E_c\psi=E\psi .
$$

Insert $\psi=e^{i\mathbf K\cdot\mathbf r_\parallel}f(z)$. The two in-plane derivatives give $-K^2\psi$, so

$$
\frac{K^2}{2m}f-\frac{1}{2m}f''+E_cf=Ef .
$$

Moving the terms without derivatives to one side and multiplying by $2m$,

$$
f''=\left(2m\delta+K^2\right)f .
$$

The solutions are $e^{\pm\kappa_K z}$, with

$$
\boxed{\kappa_K^2=\kappa_0^2+K^2,\qquad \kappa_0^2=2m\delta.}
$$

Equivalently, the barrier for normal motion is $\delta+K^2/2m$ rather than $\delta$.

It may seem odd that an electron at a valley minimum, with no kinetic energy relative to that minimum, must pay $K^2/2m$. The reason is that the two crystals assign different energies to the same wavevector. Silicon has a band minimum at $K$; the model insulator has its minimum at zero. The total energy is conserved, and silicon supplies no extra energy to offset the insulator's cost.

The result does not depend on the band being parabolic. In any isotropic band the energy depends on the wavevector through $\mathbf k\cdot\mathbf k$ alone. Suppose that, at the chosen energy, the relevant solution is $\mathbf k\cdot\mathbf k=-\kappa_0^2$. With $k_z=i\kappa_K$,

$$
K^2-\kappa_K^2=-\kappa_0^2,
$$

which is the same relation. The mass may change $\kappa_0$, but the added term $K^2$ contains no mass. The supposition of a real negative root matters: an isotropic band whose minimum lies on a shell of nonzero radius has complex roots, and the relation then no longer holds for the decay constants.

### From decay to transmission

Through a layer of thickness $d$ the amplitude falls roughly as $e^{-\kappa d}$, and the transmitted flux as its square. At the same energy and thickness, the exponential part of the transmission changes between the two kinds of valley by

$$
S=e^{-2d(\kappa_K-\kappa_0)} .
$$

To find the factor in front, match the waves at both faces. Let $v_1$ and $v_3$ be the normal velocities in silicon and metal, and let $u=\kappa/m$. I require $f$ and $g=f'/m$ to be continuous, with the local normal mass in each region; this conserves flux in the envelope model.

In the metal there is an outgoing wave only. If its amplitude at $z=d$ is $C$, then $f(d)=C$ and $g(d)=iv_3C$. The layer solution with these values is

$$
f(z)=C\left[\cosh\kappa(z-d)+\frac{iv_3}{u}\sinh\kappa(z-d)\right].
$$

Evaluating it and its derivative at $z=0$ gives

$$
f(0)=C\left[\cosh\kappa d-\frac{iv_3}{u}\sinh\kappa d\right],
$$

$$
g(0)=C\left[iv_3\cosh\kappa d-u\sinh\kappa d\right].
$$

In silicon, incident and reflected amplitudes $A$ and $B$ satisfy $f(0)=A+B$ and $g(0)=iv_1(A-B)$. Eliminating $B$ gives $2A=f(0)+g(0)/(iv_1)$. Multiplication by $v_1/C$ then yields

$$
\frac{2v_1A}{C}=(v_1+v_3)\cosh\kappa d
+i\left(u-\frac{v_1v_3}{u}\right)\sinh\kappa d .
$$

The transmission is the flux ratio $T=v_3|C|^2/(v_1|A|^2)$, so

$$
T=\frac{4v_1v_3}{(v_1+v_3)^2\cosh^2\kappa d+
\left(u-v_1v_3/u\right)^2\sinh^2\kappa d}.
$$

For $\kappa d\gg1$, both squared hyperbolic functions approach $e^{2\kappa d}/4$. The denominator then grows as $e^{2\kappa d}$, which confirms the exponent in $S$. The prefactor belongs to this matching model: real Bloch functions also have overlaps that it omits.

The metal must have a propagating state at the same $K$. For a free-electron metal of mass one whose band bottom lies $W$ below the silicon edge, with $E$ measured from that edge, this requires $2(E+W)>K^2$. Otherwise direct transmission vanishes in this model.

### A worked contact

Consider parameters in the rough regime of TiO2 on n-type Si(001): a band offset of 0.2 eV, an insulator mass of one electron mass, and a thickness of 1 nm. TiO2 is useful here because its small offset leaves the in-plane term dominant. The layer is idealized as crystalline, matched to the $1\times1$ surface, and isotropic. The conduction band of real TiO2 comes from titanium d states and is not isotropic, so the numbers below illustrate the model rather than predict this contact. The model metal has $W=10$ eV.

At 300 K, take a normal energy of one $k_BT$, or 0.026 eV, above the silicon edge. Then $\delta=0.174$ eV. The silicon lattice constant of 0.5431 nm gives

$$
K=0.85\,\frac{2\pi}{0.5431\ \mathrm{nm}}=9.83\ \mathrm{nm^{-1}} .
$$

The corresponding in-plane energy is 3.68 eV. Thus the four large-$K$ valleys face an effective barrier of $0.174+3.684\approx3.86$ eV, whereas the other two face 0.17 eV.

For zero $K$, the decay constant is $\kappa_0=2.14\ \mathrm{nm^{-1}}$, or 0.214 per angstrom. For the large-$K$ valleys,

$$
\kappa_K=\sqrt{2.138^2+9.834^2}\ \mathrm{nm^{-1}}
=10.06\ \mathrm{nm^{-1}},
$$

or 1.006 per angstrom. Hence

$$
S=\exp[-2(1)(10.06-2.14)]\approx1.3\times10^{-7}.
$$

The full slab formula gives $T=9.7\times10^{-3}$ at zero $K$ and $2.6\times10^{-9}$ at large $K$. Their ratio is $2.6\times10^{-7}$; the prefactors, which depend on the normal velocities and on $u$, double the exponential estimate. Direct integration of the wave equation agreed with both transmissions to within one part in a million.

### When is the selectivity strongest?

Multiplying and dividing the difference of decay constants by their sum gives

$$
\kappa_K-\kappa_0=\frac{K^2}{\kappa_K+\kappa_0}.
$$

At fixed $K$ and $d$, lowering the barrier reduces the denominator and strengthens the selectivity. In the limit $\delta\to0$, $\kappa_K-\kappa_0\to K$ and $S\to e^{-2Kd}$. This limit describes the exponential factor only. Once $\kappa_0d$ is no longer large the slab formula is needed, and for the worked contact at a normal energy of $k_BT$ its transmission ratio levels off near $3.6\times10^{-8}$, above the value $2.9\times10^{-9}$ of $e^{-2Kd}$. In the opposite limit, $\kappa_0\gg K$, the difference tends to $K^2/(2\kappa_0)$ and $S\to e^{-K^2d/\kappa_0}$. A high barrier reduces both transmissions, but makes them less unequal.

With mass and thickness held fixed, $S$ is $1.7\times10^{-7}$ for $\delta=0.2$ eV, $6.6\times10^{-6}$ for 1 eV, and $1.6\times10^{-4}$ for 3 eV.

An electron slightly above the insulator band edge can propagate if its in-plane wavevector is small. At large $K$ it remains evanescent until its energy exceeds $E_c+K^2/2m$. Thermal emission over the nominal offset therefore does not bypass the selection rule.

### What happens to the whole contact?

The total current does not fall by $10^7$, because two valleys remain open. To find their share, consider a nondegenerate valley with in-plane masses $m_x,m_y$ and normal mass $m_z$. Apart from a common chemical-potential factor, the flux towards the contact is

$$
J=\frac{2}{(2\pi)^3}\int dk_xdk_y\int_0^\infty dk_z\,
\frac{k_z}{m_z}e^{-E/k_BT}.
$$

Here $E$ is measured from the valley minimum and the factor two counts spin. Since $(k_z/m_z)dk_z=dE_z$, the normal integral is $k_BT$. The in-plane Gaussian integrals give $2\pi k_BT\sqrt{m_xm_y}$. Therefore

$$
J=\frac{\sqrt{m_xm_y}\,(k_BT)^2}{2\pi^2}.
$$

With rough silicon masses of 0.92 along a valley and 0.19 across it, the two zero-$K$ valleys provide

$$
\frac{2(0.19)}{2(0.19)+4\sqrt{0.92\times0.19}}\approx0.185
$$

of the incident flux. This assumes equal valley energies and equilibrium supply.

Averaging the slab transmission over the thermal distribution gives $1.3\times10^{-2}$ for a zero-$K$ valley and $4.9\times10^{-9}$ for a large-$K$ valley. The total flux is 0.17 of that in a comparison where $K$ is set to zero for all six valleys while their masses are kept. The crystalline selection rule thus costs about a factor of six in conductance relative to that comparison. The comparison is an accounting device, not a calculation for an amorphous film.

### Is momentum conservation really the cause?

If the layer potential varies in the plane, it can supply the missing wavevector. Write $\psi=\sum_{\mathbf q}e^{i\mathbf q\cdot\mathbf r_\parallel}f_{\mathbf q}(z)$, and let $V_{\mathbf q}(z)$ be the in-plane Fourier components of the added potential. Projecting the wave equation onto $\mathbf q$ gives

$$
f''_{\mathbf q}=(\kappa_0^2+q^2)f_{\mathbf q}
+2m\sum_{\mathbf q'}V_{\mathbf q-\mathbf q'}f_{\mathbf q'} .
$$

In a uniform layer the sum is absent and $K$ stays fixed. With disorder, $V_{-\mathbf K}$ feeds the $q=0$ component from the incident one. Beyond the disordered region that component decays with the small constant $\kappa_0$.

A two-dimensional grid calculation tested this mechanism. The layer was 1.2 nm thick with a hard wall at the far side, and the wave on the entrance face was fixed to $e^{iKx}$ with the valley's $K$, so the calculation compares intensities inside the layer rather than transmissions. In the clean layer the measured decay constant was $10.03\ \mathrm{nm^{-1}}$, within the 1% allowance for a 0.02 nm grid. Random potential blocks between $-1$ and $+1$ eV were then placed in the first 0.3 nm. The scattered zero-$K$ part decayed at $2.14\ \mathrm{nm^{-1}}$, and for this one disorder pattern the mean intensity at 1 nm rose by a factor of about 1700, some 6% below the value for a converged grid. The factor depends strongly on the pattern: thirty others of the same strength gave values from about 150 to 2600.

A simple estimate shows how sensitive direct tunnelling is. If an electron is scattered to zero $K$ at the entrance with probability $p$, and then crosses with transmission $T_0$, this path equals the direct one when $pT_0=T_K$. Here that occurs at $p\approx2.6\times10^{-7}$. Scattering can therefore dominate the large-$K$ current while leaving it far below the zero-$K$ current: $p=10^{-3}$ would still mean a thousandfold suppression.

### How far does the number apply to a real contact?

The value $S\sim10^{-7}$ is a property of the idealized model. An amorphous or polycrystalline film breaks the assumption of a single conserved $K$. Even in a crystal, three assumptions about periodicity and band shape matter greatly. The following estimates change one at a time, at 1 nm thickness:

- A $2\times1$ interface adds the reciprocal vector $(0.5,0.5)$ in units of $2\pi/a$, and its equivalents. It can fold $(0.85,0)$ to $(0.35,-0.5)$, with magnitude $7.06\ \mathrm{nm^{-1}}$. The exponential factor becomes $2.8\times10^{-5}$, before including the strength of the folding.
- If the in-plane mass is $m_p$ and the normal mass $m_z$, the same substitution gives $\kappa_K^2=2m_z\delta+(m_z/m_p)K^2$. For $m_p=4$ and $m_z=1$, $S$ is $1.6\times10^{-3}$.
- At the real wavevector $K$ the parabola lies 3.7 eV above its minimum, where a crystal band need be neither parabolic nor isotropic. A cosine band on a cubic lattice matched to the silicon surface has a smaller in-plane energy there, and its decay constant also grows more slowly with the barrier for normal motion. Together these changes give $S=3.7\times10^{-4}$.

By contrast, an isotropic two-band model with a rough 3 eV gap gives $1.2\times10^{-7}$, close to the original value. For an isotropic band with its minimum at zero wavevector, nonparabolicity of this kind changes little. Isotropy alone is not enough: the band $E=E_c+(k^2-k_0^2)^2/(8mk_0^2)$, with its minimum on a shell of radius $k_0=K$ and the same radial mass, gives $S\approx7\times10^{-3}$.

Electrostatics changes the number less drastically. A 0.05 V drop across the layer produces 0.5 MV/cm, half of a rough 1 MV/cm breakdown field, and gives $S=1.0\times10^{-7}$ when it lowers the barrier towards the metal, or $1.6\times10^{-7}$ for the opposite polarity. Image charges can matter more. Midway between two metal faces, successive images lie at distances $d,2d,3d,\ldots$ on each side with alternating signs. Their interaction energy, including the factor one half for induced charge, is

$$
-\frac{1}{\epsilon d}\left(1-\frac12+\frac13-\cdots\right)
=-\frac{\ln2}{\epsilon d}.
$$

For optical permittivity $\epsilon=6$ this is a lowering of 0.17 eV, almost the whole small barrier. Applying it uniformly gives $S=7\times10^{-9}$, but $\kappa_0d$ is then only about 0.45, too small for the exponential form to describe the zero-$K$ valleys. The slab formula gives a transmission ratio of $4.0\times10^{-8}$, against $2.6\times10^{-7}$ without the lowering. Silicon is not a metal and the lowering varies with position, so this is an estimate of sensitivity, not a corrected prediction.

Heavy doping spreads the occupied states over a wider range of in-plane wavevectors. At $10^{20}\ \mathrm{cm^{-3}}$ and zero temperature, the silicon Fermi energy is 0.074 eV. At the edge of the occupied valley nearest $K=0$, the exponential transmission is about 17 times that at the valley centre and band edge. That point overstates the effect on the current: its energy is entirely in-plane, so it brings no flux to the contact. The higher energy also raises the zero-$K$ transmission. Averaged over the in-plane wavevectors available at the Fermi energy, the slab formula gives a ratio of large-$K$ to zero-$K$ transmission of about $3.8\times10^{-7}$, nearly the same as the nondegenerate thermal average. A depletion barrier in silicon can also favour the four valleys, whose normal mass is smaller. For 0.2 eV of band bending and a 1.6 nm depletion width, the exponential factor alone gives them a relative gain of about seven for electrons at the silicon band edge, and about two at the Fermi energy of 0.074 eV. At fixed offset the bending also lifts the insulator edge to 0.4 eV above the bulk silicon edge. Matching the waves through the whole barrier gives gains of about six and three relative to a contact with that same 0.4 eV edge and no depletion layer. Relative to the flat-band contact with its 0.2 eV edge the gains are about 22 and 12, because the higher insulator barrier is itself less selective. None of these gains approaches the factor of $10^7$ in the ideal model.

The mechanism is therefore more secure than its numerical size. Strong valley selection by this mechanism requires a coherent interface, little momentum-changing scattering, and an insulator band whose energy rises substantially at the silicon valley's in-plane wavevector. A metal without states at that wavevector would block direct transmission from the four valleys by a separate route. The numerical output below lists the inputs and the separate estimates.

## Table of computed values

```
Band offset, rough input: 0.2 eV
Insulator mass, rough input: 1 m_e
Layer thickness: 1 nm
Temperature: 300 K
Thermal energy = normal energy used: 0.02585 eV
Barrier minus electron energy: 0.1741 eV
Si lattice constant: 0.5431 nm
Valley position, rough, in 2pi/a: 0.85
Si masses, rough: long 0.92, transverse 0.19 m_e
Metal band depth, model input: 10 eV
In-plane valley wavevector K: 9.834 1/nm
Added barrier K^2/2m: 3.684 eV
Decay constant at zero K: 2.138 1/nm
Same, converted: 0.2138 1/angstrom
Decay constant at valley K: 10.06 1/nm
Same, converted: 1.006 1/angstrom
Exponential suppression S: 1.306e-07
Slab transmission, zero K: 0.009726
Slab transmission, valley K: 2.555e-09
Transmission ratio with prefactors: 2.627e-07
S for barrier minus energy 0.2 eV: 1.659e-07
S for barrier minus energy 1.0 eV: 6.589e-06
S for barrier minus energy 3.0 eV: 0.0001595
Grid decay, clean layer: 10.03 1/nm
Grid decay, scattered zero-K part: 2.138 1/nm
Disorder intensity gain at 1 nm: 1729
Thermal mean transmission, zero-K valley: 0.01275
Thermal mean transmission, large-K valley: 4.865e-09
Supply share of two zero-K valleys: 0.1852
Total flux / flux with K set to zero: 0.1696
Above-barrier share, zero-K flux: 0.02076
Thermal gain over one state, large K: 1.904
Scattering probability equal to direct path: 2.627e-07
2x1 folded wavevector: 7.061 1/nm
S with 2x1 folding: 2.812e-05
Parallel mass in anisotropic case: 4 m_e
S with anisotropic mass: 0.001585
Cosine-band decay at valley K: 6.032 1/nm
S with cosine band: 0.0003708
Two-band gap, rough input: 3 eV
S with two-band dispersion: 1.182e-07
Voltage across layer: 0.05 V
Layer field: 0.5 MV/cm
Breakdown field, rough input: 1 MV/cm
S with layer field: 1.009e-07
Optical permittivity, rough input: 6
Image lowering, two-metal estimate: 0.1664 eV
S with image lowering: 6.957e-09
Donor density: 1e+20 1/cm3
Si Fermi energy at zero temperature: 0.07402 eV
Gain at Fermi-ellipsoid edge, large K: 16.71
Si band bending, model input: 0.2 eV
Si permittivity, rough input: 11.7
Si depletion width: 1.608 nm
Depletion gain of large-K valleys: 6.876
```
